# Electron-phonon coupling factor of a free-electron metal at high electron temperature: a program that tests the result

```python
"""
Result under test: for a free-electron density of states D ~ sqrt(energy) and
constant shell-averaged electron-phonon matrix elements, the high-temperature
coupling factor G (power per volume and kelvin) obeys
    G/G0 = t*ln(1 + exp(mu/kTe)) ~ mu/EF ~ 1 - (pi^2/12) t^2,   t = kTe/EF,
    G0 = (pi*kB/hbar) * lambda<Omega^2> * D(EF).
Te, Tl: electron and lattice temperature; mu: chemical potential; EF: Fermi
energy; lambda: coupling constant; Omega: phonon energy. Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

PI = np.pi
K_EV = const.k / const.e
HBAR_EV = const.hbar / const.e
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
PH_NODES, PH_WEIGHTS = np.polynomial.legendre.leggauss(40)


def gauss(fn, lo, hi):
    x = 0.5 * (hi - lo) * NODES + 0.5 * (hi + lo)
    return 0.5 * (hi - lo) * np.sum(WEIGHTS * fn(x))


def band_integral(fn, mu, kT):
    """Integral of fn(energy) from 0 to infinity, using energy = u^2."""
    middle = np.sqrt(max(mu - 40 * kT, 0.0))
    top = np.sqrt(mu + 40 * kT)

    def in_u(u):
        return 2 * u * fn(u * u)
    total = gauss(in_u, middle, top)
    if middle > 0:
        total += gauss(in_u, 0.0, middle)
    return total


def thermal_average(fn, mu, kT):
    """Integral of fn * (-df/dE)."""
    def integrand(e):
        x = (e - mu) / kT
        return fn(e) * expit(x) * expit(-x) / kT
    return band_integral(integrand, mu, kT)


def chemical_potential(dos, kT, ef):
    """mu that keeps the number of electrons at its zero-temperature value."""
    target = gauss(lambda u: 2 * u * dos(u * u), 0.0, np.sqrt(ef))

    def excess(mu):
        filled = band_integral(lambda e: dos(e) * expit((mu - e) / kT), mu, kT)
        return filled - target
    return brentq(excess, -20 * kT, 1.5 * ef, xtol=1e-13, rtol=1e-14)


def coupling_ratio(dos, kT, ef):
    """G/G0 from its definition, the thermal average of dos^2."""
    mu = chemical_potential(dos, kT, ef)
    return thermal_average(lambda e: dos(e)**2, mu, kT) / dos(ef)**2, mu


# ---- Free-electron result in reduced units (EF = 1) ----
for t in (0.02, 0.1, 0.3, 1.0, 3.0):
    ratio, mu = coupling_ratio(np.sqrt, t, 1.0)
    assert abs(ratio - t * np.logaddexp(0.0, mu / t)) < 1e-6
for t in (0.03, 0.06):
    ratio, mu = coupling_ratio(np.sqrt, t, 1.0)
    series = 1 - PI**2 / 12 * t**2 - PI**4 / 80 * t**4
    assert abs(mu - series) < 15 * t**6
    assert abs(ratio - series) < 15 * t**6
t_small = 0.02
ratio_small, mu_small = coupling_ratio(np.sqrt, t_small, 1.0)
fall_coefficient = (1 - ratio_small) / t_small**2
assert abs(fall_coefficient / (PI**2 / 12) - 1) < 1e-3
t_zero = brentq(lambda t: chemical_potential(np.sqrt, t, 1.0), 0.5, 1.5)
ratio_zero = coupling_ratio(np.sqrt, t_zero, 1.0)[0]
assert abs(ratio_zero - t_zero * np.log(2)) < 1e-6
ratio_hot = coupling_ratio(np.sqrt, 50.0, 1.0)[0]
assert abs(ratio_hot * np.sqrt(50.0) * 3 * np.sqrt(PI) / 4 - 1) < 2e-3
falling = [coupling_ratio(np.sqrt, t, 1.0)[0] for t in np.geomspace(0.02, 5, 25)]
assert np.all(np.diff(falling) < 0)

# ---- Energy-dependent matrix elements: shell average ~ energy^s ----
power_coefficients = {}
for s in (-1.0, 0.0, 0.5, 1.0):
    value = thermal_average(lambda e: e**(1 + s), mu_small, t_small)
    power_coefficients[s] = (value - 1) / t_small**2
    assert abs(power_coefficients[s] - PI**2 / 6 * (1 + s) * (s - 0.5)) < 0.01


def shell_mean_q2(k, q_cut):
    """Mean over all scattering angles on a shell of q^2, set to zero above q_cut."""
    c_min = max(-1.0, 1 - q_cut**2 / (2 * k**2))
    return quad(lambda c: 0.5 * 2 * k**2 * (1 - c), c_min, 1.0)[0]


# ---- Aluminium as a free-electron metal, rough typical inputs ----
lattice_nm, valence = 0.405, 3
lam, omega_rms, T_lat, T_melt = 0.4, 0.025, 300.0, 930.0
n_atom = 4 / (lattice_nm * 1e-9)**3
n_el = valence * n_atom
k_fermi = (3 * PI**2 * n_el)**(1 / 3)
EF = const.hbar**2 * k_fermi**2 / (2 * const.m_e) / const.e
D_EF = 1.5 * n_el / EF
lam_omega2 = lam * omega_rms**2
G0 = PI * const.k / HBAR_EV * lam_omega2 * D_EF
omega_max = np.sqrt(2) * omega_rms   # for a spectrum alpha^2F ~ Omega^2
q_debye = (6 * PI**2 * n_atom)**(1 / 3)
cut_ratio = q_debye / (2 * k_fermi)
assert cut_ratio < 1
q_cut = 2 * cut_ratio
assert abs(shell_mean_q2(1.2, q_cut) / shell_mean_q2(1.0, q_cut) * 1.44 - 1) < 1e-8
assert abs(shell_mean_q2(1.2, 9.0) / shell_mean_q2(1.0, 9.0) / 1.44 - 1) < 1e-8


def full_coupling(Te, Tl, w_max):
    """P/(Te-Tl) from golden-rule emission minus absorption, W/(m^3 K)."""
    kT = K_EV * Te
    mu = chemical_potential(np.sqrt, kT, EF)
    ds_ef = D_EF / 2
    power = 0.0
    for x, weight in zip(PH_NODES, PH_WEIGHTS):
        w = 0.5 * w_max * (x + 1)
        matrix = lam * w**2 / w_max**2 / ds_ef
        n_ph = 1 / np.expm1(w / (K_EV * Tl))

        def balance(e):
            hi, lo = (e - mu) / kT, (e - w - mu) / kT
            emit = expit(-hi) * expit(lo) * (n_ph + 1)
            absorb = expit(-lo) * expit(hi) * n_ph
            states = ds_ef**2 * np.sqrt(e * (e - w)) / EF
            return states * (emit - absorb)
        inner = gauss(balance, max(w, mu - 40 * kT), mu + w + 40 * kT)
        power += 0.5 * w_max * weight * w * matrix * inner
    return 4 * PI / HBAR_EV * power * const.e / (Te - Tl)


omega4_over_omega2 = 2 * omega_max**2 / 3


def phonon_correction(Te):
    return omega4_over_omega2 / (12 * K_EV**2 * Te * T_lat)


T_main = 10000.0
ratio_main, mu_main = coupling_ratio(np.sqrt, K_EV * T_main, EF)
full_main = full_coupling(T_main, T_lat, omega_max)
predicted = G0 * ratio_main * (1 - phonon_correction(T_main))
assert abs(full_main / predicted - 1) < 2e-4
soft = full_coupling(T_main, T_lat, omega_max / 10)
assert abs(soft / (G0 / 100 * ratio_main) - 1) < 5e-5
cold_ratio = full_coupling(20.0, 10.0, omega_max) / G0
assert cold_ratio < 0.3

# Maximum of the effective coupling at fixed lattice temperature
a_fall = PI**2 * K_EV**2 / (12 * EF**2)
c_phonon = phonon_correction(1.0)
T_peak_estimate = (c_phonon / (2 * a_fall))**(1 / 3)
peak = minimize_scalar(lambda T: -full_coupling(T, T_lat, omega_max) / G0,
                       bounds=(2000, 20000), method="bounded",
                       options={"xatol": 1.0})
assert abs(peak.x / T_peak_estimate - 1) < 0.03

# ---- Density of states with an assumed ripple ----
ripple, period = 0.05, 4.0
q_ripple = 2 * PI / period


def rippled(amplitude):
    return lambda e: np.sqrt(e / EF) * (1 + amplitude * np.cos(q_ripple * (e - EF)))


for amp in (ripple, -ripple):
    curvature = -1 / (4 * EF**2) - amp * q_ripple**2 / (1 + amp)
    change = coupling_ratio(rippled(amp), 0.05, EF)[0] - 1
    assert abs(change / (PI**2 / 3 * 0.05**2 * curvature) - 1) < 0.03
change_convex = coupling_ratio(lambda e: e**2, 0.01, 1.0)[0] - 1
assert abs(change_convex / (2 * PI**2 / 3 * 1e-4) - 1) < 0.01
ripple_up = coupling_ratio(rippled(ripple), K_EV * T_main, EF)[0] - 1
ripple_down = coupling_ratio(rippled(-ripple), K_EV * T_main, EF)[0] - 1

# ---- Lattice heating while the electrons are hot ----
C_lat = 3 * n_atom * const.k
C_el = PI**2 / 3 * D_EF * K_EV * T_main * const.k
power_main = G0 * ratio_main * (T_main - T_lat)
t_melt = C_lat * (T_melt - T_lat) / power_main
electron_drop = power_main * t_melt / C_el

print(f"fall coefficient at t=0.02: {fall_coefficient:.5f}")
print(f"pi^2/12: {PI**2/12:.5f}; pi^4/80: {PI**4/80:.5f}")
print(f"mu = 0 at t = {t_zero:.4f}, where G/G0 = {ratio_zero:.4f}")
print(f"G/G0 at t = 50: {ratio_hot:.4f}")
for s, value in power_coefficients.items():
    print(f"t^2 coefficient for s={s:+.1f}: {value:+.4f}")
print(f"lattice constant (rough): {lattice_nm} nm, valence {valence}")
print(f"lambda (rough): {lam}; rms phonon: {omega_rms*1e3:.0f} meV")
print(f"largest phonon energy: {omega_max*1e3:.1f} meV")
print(f"electron density: {n_el*1e-6:.3e} cm^-3")
print(f"Fermi energy: {EF:.3f} eV")
print(f"D(EF): {D_EF*1e-6:.3e} 1/(eV cm^3)")
print(f"lambda<Omega^2>: {lam_omega2*1e6:.0f} meV^2")
print(f"G0: {G0:.3e} W/(m^3 K) = {G0*1e-6:.3e} W/(cm^3 K)")
for Te in (5000.0, 10000.0, 20000.0):
    kT = K_EV * Te
    ratio, mu = coupling_ratio(np.sqrt, kT, EF)
    print(f"Te = {Te:.0f} K: kTe = {kT:.4f} eV, t = {kT/EF:.5f}")
    print(f"  mu = {mu:.4f} eV, mu/EF = {mu/EF:.6f}")
    print(f"  G/G0 = {ratio:.6f}, G = {G0*ratio:.4e} W/(m^3 K)")
    print(f"  fall {100*(1-ratio):.4f} %, t^2 law {100*PI**2/12*(kT/EF)**2:.4f} %")
    print(f"  G/G0 - mu/EF = {ratio-mu/EF:.2e}")
    print(f"  finite-phonon reduction {100*phonon_correction(Te):.3f} %")
print(f"full rate/G0 at 10000 K, lattice 300 K: {full_main/G0:.6f}")
print(f"product formula for the same: {predicted/G0:.6f}")
print(f"full rate/G0 at Te=20 K, Tl=10 K: {cold_ratio:.4f}")
print(f"peak of full coupling: {peak.x:.0f} K, estimate {T_peak_estimate:.0f} K")
print(f"full rate/G0 at the peak: {-peak.fun:.5f}")
print(f"ripple assumed: {100*ripple:.0f} %, period {period:.0f} eV")
print(f"G change at 10000 K, EF on crest: {100*ripple_up:+.2f} %")
print(f"G change at 10000 K, EF in trough: {100*ripple_down:+.2f} %")
print(f"Debye wavenumber/(2 kF): {cut_ratio:.3f}")
print(f"lattice heat capacity: {C_lat*1e-6:.3f} J/(cm^3 K)")
print(f"electron heat capacity (leading order), 10000 K: {C_el*1e-6:.3f} J/(cm^3 K)")
print(f"time from 300 K to {T_melt:.0f} K (rough melting) if the initial power stayed constant: {t_melt*1e12:.2f} ps")
print(f"electron cooling in that time if the initial heat capacity stayed constant: {electron_drop:.0f} K")
print("tests ok")
```

Printed output:

```
fall coefficient at t=0.02: 0.82296
pi^2/12: 0.82247; pi^4/80: 1.21761
mu = 0 at t = 0.9887, where G/G0 = 0.6853
G/G0 at t = 50: 0.1064
t^2 coefficient for s=-1.0: -0.0000
t^2 coefficient for s=+0.0: -0.8230
t^2 coefficient for s=+0.5: +0.0000
t^2 coefficient for s=+1.0: +1.6442
lattice constant (rough): 0.405 nm, valence 3
lambda (rough): 0.4; rms phonon: 25 meV
largest phonon energy: 35.4 meV
electron density: 1.806e+23 cm^-3
Fermi energy: 11.652 eV
D(EF): 2.325e+22 1/(eV cm^3)
lambda<Omega^2>: 250 meV^2
G0: 3.831e+17 W/(m^3 K) = 3.831e+11 W/(cm^3 K)
Te = 5000 K: kTe = 0.4309 eV, t = 0.03698
  mu = 11.6392 eV, mu/EF = 0.998873
  G/G0 = 0.998873, G = 3.8266e+17 W/(m^3 K)
  fall 0.1127 %, t^2 law 0.1125 %
  G/G0 - mu/EF = 5.74e-12
  finite-phonon reduction 0.623 %
Te = 10000 K: kTe = 0.8617 eV, t = 0.07395
  mu = 11.5995 eV, mu/EF = 0.995464
  G/G0 = 0.995464, G = 3.8135e+17 W/(m^3 K)
  fall 0.4536 %, t^2 law 0.4498 %
  G/G0 - mu/EF = 1.05e-07
  finite-phonon reduction 0.312 %
Te = 20000 K: kTe = 1.7235 eV, t = 0.14791
  mu = 11.4344 eV, mu/EF = 0.981291
  G/G0 = 0.981485, G = 3.7600e+17 W/(m^3 K)
  fall 1.8515 %, t^2 law 1.7993 %
  G/G0 - mu/EF = 1.94e-04
  finite-phonon reduction 0.156 %
full rate/G0 at 10000 K, lattice 300 K: 0.992432
product formula for the same: 0.992361
full rate/G0 at Te=20 K, Tl=10 K: 0.0011
peak of full coupling: 6952 K, estimate 7024 K
full rate/G0 at the peak: 0.99345
ripple assumed: 5 %, period 4 eV
G change at 10000 K, EF on crest: -8.48 %
G change at 10000 K, EF in trough: +9.08 %
Debye wavenumber/(2 kF): 0.437
lattice heat capacity: 2.494 J/(cm^3 K)
electron heat capacity (leading order), 10000 K: 0.910 J/(cm^3 K)
time from 300 K to 930 K (rough melting) if the initial power stayed constant: 0.42 ps
electron cooling in that time if the initial heat capacity stayed constant: 1726 K
tests ok
```
